# Illuminated Volume Gain of a Thin Film at Grazing Incidence

## Question

A parallel X-ray beam falls on a flat, weakly absorbing polycrystalline film, and the detector stands at a scattering angle $2\theta=40^\circ$. The film is first set symmetrically, so that the incident and exit beams make equal angles with its surface. It is then turned until the incident beam makes an angle of only $1^\circ$ with the surface, while the detector keeps the same scattering angle. By what factor does the illuminated volume grow if the beam does not spill over the edge of the film? How does this factor scale, and how much of it appears as diffracted power?

## Answer: the geometrical gain

Angles are measured from the surface, not from its normal. Let $\alpha$ be the incidence angle and $\beta$ the exit angle, with both beams in one plane perpendicular to the surface. The beam is turned through $\alpha+\beta$, so

$$
\alpha+\beta=2\theta,\qquad \beta=2\theta-\alpha .
$$

The symmetric setting has $\alpha=\beta=\theta=20^\circ$. The grazing setting has $\alpha=1^\circ$ and $\beta=39^\circ$.

The beam has height $h$ in the scattering plane, width $w$ perpendicular to that plane, and uniform intensity. These are held fixed in the comparison. On the surface, the beam covers a length $\ell$. The component of this length perpendicular to the beam is $\ell\sin\alpha$, and it must equal the beam height:

$$
\ell\sin\alpha=h,\qquad \ell=\frac{h}{\sin\alpha}.
$$

Inside a film of thickness $t$, the beam cuts out a parallelogram in the scattering plane. Its base is $\ell$ and its perpendicular height is $t$, so its area is $\ell t$. Multiplication by the width gives the illuminated volume

$$
V(\alpha)=\frac{wht}{\sin\alpha}.
$$

The same result follows ray by ray. A ray that descends through a depth $t$ at angle $\alpha$ has a path $t/\sin\alpha$ in the film. The beam's cross-section $wh$ times this path is again $V$. Thus the gain can be seen either as a longer footprint or as a longer path for each ray. These are two descriptions of one factor and must not be multiplied together.

In the ratio of the two settings, $w$, $h$ and $t$ cancel:

$$
G=\frac{V(\alpha)}{V(\theta)}
=\frac{wht/\sin\alpha}{wht/\sin\theta}
=\frac{\sin\theta}{\sin\alpha}.
$$

For the stated angles,

$$
G=\frac{\sin20^\circ}{\sin1^\circ}
=\frac{0.34202}{0.017452}=19.6 .
$$

The illuminated volume therefore grows about twentyfold.

For small $\alpha$ in radians, $\sin\alpha\approx\alpha$ and $G\approx\sin\theta/\alpha$. Halving a small incidence angle nearly doubles the volume. At fixed $\alpha$, the gain is larger for reflections at larger $2\theta$, because the symmetric footprint used as the reference is then shorter.

## The size of the beam and the film

Take a film 10 nm thick and 10 mm long, with a beam 0.10 mm high and 5.0 mm wide. The two footprints are

$$
\ell_0=\frac{0.10\ \text{mm}}{0.34202}=0.292\ \text{mm},\qquad
\ell_1=\frac{0.10\ \text{mm}}{0.017452}=5.73\ \text{mm}.
$$

Both fit on the film when the beam is centred. Since 10 nm is $10^{-5}$ mm, the volumes are

$$
V_0=5.0\times0.2924\times10^{-5}\ \text{mm}^3
=1.46\times10^{-5}\ \text{mm}^3,
$$

$$
V_1=5.0\times5.730\times10^{-5}\ \text{mm}^3
=2.86\times10^{-4}\ \text{mm}^3 .
$$

The path of one ray in the film grows from 29 nm to 573 nm. This path is still tiny compared with the footprint, so the sideways shift of the beam between the top and bottom of the film does not matter for spill-off.

If the film has length $L$, the grazing footprint fits when

$$
\frac{h}{\sin\alpha}\le L,
\qquad\text{or}\qquad h\le L\sin\alpha .
$$

Here the largest permitted beam height is $10\ \text{mm}\times0.017452=0.175$ mm. A taller beam illuminates the whole length $L$, but the rest of it misses the film. The grazing volume then saturates at $wLt$. If the symmetric footprint still fits, the gain becomes

$$
G_{\rm spill}
=\frac{wLt}{wht/\sin\theta}
=\frac{L\sin\theta}{h}.
$$

At the boundary $h=L\sin\alpha$, this expression returns to $\sin\theta/\sin\alpha$, so the two regimes join. For a beam 0.50 mm high, the grazing footprint would be 28.6 mm, nearly three times the film length. The gain is then

$$
G_{\rm spill}=\frac{10\times0.34202}{0.50}=6.84 .
$$

The taller beam does not reduce the grazing volume below its saturated value. The ratio falls because the symmetric volume continues to increase with $h$. If the beam were tall enough to overfill the film in both settings, both volumes would be $wLt$ and the gain would be one.

## From illuminated volume to diffracted power

The volume ratio is geometrical. To turn it into a power ratio, we need the scattering per unit volume. In a polycrystal with randomly oriented, sufficiently numerous grains, this quantity depends on the scattering angle but not on the direction of the film normal. The scattering angle is held at $40^\circ$. If multiple scattering is weak and the detector accepts the complete exit beam, the power is proportional to the volume, apart from absorption and refraction.

### Absorption

Let $\mu$ be the linear attenuation coefficient, defined so that intensity falls as $e^{-\mu s}$ over a path $s$. A layer at depth $z$ with thickness $dz$ has illuminated volume $wh\,dz/\sin\alpha$. Radiation travels $z/\sin\alpha$ to reach it and $z/\sin\beta$ to leave. The diffracted power is therefore

$$
P(\alpha)\propto\frac{1}{\sin\alpha}
\int_0^t e^{-\mu K z}\,dz,\qquad
K=\frac1{\sin\alpha}+\frac1{\sin\beta}.
$$

The integral is elementary:

$$
\int_0^t e^{-\mu Kz}\,dz
=\frac{1-e^{-\mu Kt}}{\mu K}
=t\,F(\mu Kt),\qquad
F(x)=\frac{1-e^{-x}}{x}.
$$

Let $K_0$ and $K_1$ denote the symmetric and grazing values of $K$. Then

$$
G_{\rm abs}=\frac{\sin\theta}{\sin\alpha}\,
\frac{F(\mu K_1t)}{F(\mu K_0t)}.
$$

For small $x$, $e^{-x}=1-x+x^2/2-\cdots$, and hence $F(x)=1-x/2+\cdots$. Weak absorption thus means that $\mu Kt$ is small along the slanted paths. It is not enough that $\mu t$ is small.

For an HfO$_2$ film at a wavelength of 0.154 nm, take the rough value $\mu=1.3\times10^{-4}\ \text{nm}^{-1}$. The two exponents are $\mu K_0t=0.0076$ and $\mu K_1t=0.0766$. The ratio of the two $F$ factors is 0.966, so

$$
G_{\rm abs}=19.6\times0.966=18.9 .
$$

Absorption costs about 3% of the ideal gain. A numerical solution of $F(\mu K_1t)/F(\mu K_0t)=0.9$ shows that the loss reaches 10% at a thickness of 31 nm, with $\mu$ and the angles unchanged.

The opposite limit is a layer so thick that practically nothing returns from its bottom. Then $e^{-\mu Kt}\to0$, and

$$
P(\alpha)\propto\frac{1}{\mu K\sin\alpha}
=\frac{1}{\mu\left(1+\sin\alpha/\sin\beta\right)}
=\frac{\sin\beta}{\mu(\sin\alpha+\sin\beta)}.
$$

At $\alpha=\beta=\theta$ this is $1/(2\mu)$. The power gain of a thick layer is consequently

$$
G_{\rm thick}=\frac{2\sin\beta}{\sin\alpha+\sin\beta}.
$$

It is below two because $\sin\beta<\sin\alpha+\sin\beta$. At the present angles it is 1.95. The grazing beam has a longer footprint on a thick layer too, but it reaches a smaller depth. These changes partly compensate and leave a gain of just under two, whereas a thin film is illuminated to its full depth in both settings.

This limit also estimates the background from a thick substrate, provided that its scattering per unit volume is isotropic in sample orientation and refraction is neglected. The film's volume gain divided by the substrate's power gain is $19.6/1.95\approx10$. Under these conditions, the film signal improves about tenfold relative to the substrate background. A single-crystal substrate can have direction-dependent scattering, so this number does not apply to it without that assumption.

### Refraction

An X-ray frequency well above the main electronic resonances drives electrons almost as if they were free. For an electric field $E$ at angular frequency $\omega$, the displacement $x$ of an electron of charge $-e$ and mass $m$ obeys

$$
-m\omega^2x=-eE,\qquad x=\frac{eE}{m\omega^2}.
$$

With $n_e$ electrons per volume, the polarization is $-n_eex$. The squared refractive index is therefore

$$
n^2=1-\frac{n_ee^2}{\varepsilon_0m\omega^2}
=1-\frac{r_e\lambda^2n_e}{\pi},
$$

where $r_e=e^2/(4\pi\varepsilon_0mc^2)$ and $\omega=2\pi c/\lambda$. Writing $n=1-\delta$ and using $n^2\approx1-2\delta$ gives

$$
\delta=\frac{r_e\lambda^2n_e}{2\pi}.
$$

For HfO$_2$, a rough density of 9.7 g/cm$^3$ and the molar mass fix the number of formula units per volume. Each contains $72+2\times8=88$ electrons. Inner-shell resonance of hafnium weakens the response; a rough allowance is to subtract six electrons, leaving 82. The result is $\delta=2.42\times10^{-5}$.

The wave vector along the surface is continuous. If $k=2\pi/\lambda$, its value is $k\cos\alpha$ in both media. The squared perpendicular component in the film is then

$$
n^2k^2-k^2\cos^2\alpha
\approx k^2(\sin^2\alpha-2\delta).
$$

For small $\alpha$, and to leading order in $\delta$, the internal angle $\alpha'$ obeys

$$
\sin^2\alpha'=\sin^2\alpha-2\delta .
$$

The critical angle, where the right side vanishes, is approximately $\sqrt{2\delta}=0.40^\circ$. An external angle of $1^\circ$ lies above it and becomes $0.92^\circ$ inside the film.

Refraction leaves the external footprint, and hence the illuminated volume, unchanged. It alters the field in that volume. Take the electric field perpendicular to the scattering plane; at this small angle the other polarization gives the same intensity factor to the digits shown below. For an incident amplitude of one, a reflected amplitude $r$ and a transmitted amplitude $T$, continuity of the field and its perpendicular derivative gives

$$
1+r=T,\qquad (1-r)\sin\alpha=T\sin\alpha' .
$$

Insert $r=T-1$ into the second equation:

$$
(2-T)\sin\alpha=T\sin\alpha',\qquad
T=\frac{2\sin\alpha}{\sin\alpha+\sin\alpha'} .
$$

The intensity factor is $T^2=1.088$. It can exceed one without creating energy: the flux through the surface also contains the perpendicular direction factor, and the transmitted fraction is $T^2\sin\alpha'/\sin\alpha=1-r^2$.

In the symmetric setting, the corresponding correction is about $\delta/\sin^2\theta=2\times10^{-4}$ and can be dropped. Replacing the grazing entrance path by $z/\sin\alpha'$ gives the combined estimate

$$
G_P\approx G\,T^2\,
\frac{F\!\left[\mu t(1/\sin\alpha'+1/\sin\beta)\right]}
{F(\mu K_0t)}=20.5 .
$$

This estimate omits reflection at the bottom of the film. To include it, the field $\psi$ was found by numerical integration of

$$
\frac{d^2\psi}{dz^2}
+\left[k^2(\sin^2\alpha-2\delta)+ik\mu\right]\psi=0
$$

through the film, with an outgoing wave in a generic, non-absorbing substrate of density 2.3 g/cm$^3$ and half a mole of electrons per gram. The field intensity was averaged over depth with the exit attenuation included. The resulting power gain is 20.6. It becomes 20.7 if the resonant reduction of six electrons is omitted. The last digit depends on the rough inputs: the gain is 20.7 at a thickness of 9 nm, 20.4 at 11 nm and 19.8 at 20 nm, and it lies between 20.5 and 20.6 for densities from 9.0 to 10.1 g/cm$^3$ with $\mu$ scaled in proportion. For this film, refraction more than offsets absorption, and the power gain is about 5% above the geometrical volume gain. This compares the two settings at the same point of the diffraction peak. Refraction at grazing entry moves the peak by about $0.08^\circ$ towards larger $2\theta$. Grains 10 nm in size give a peak width of roughly $0.8^\circ$ to $1.0^\circ$, depending on their shape. A detector left at the peak maximum of the symmetric setting then loses 1.5 to 2.6%, so the gain at strictly fixed $2\theta$ is 20.0 to 20.3. On the half-maximum flanks of the peak the same shift changes the signal by 20 to 28%, and for a sharp peak the detector must follow the shift.

The agreement does not extend to arbitrarily small incidence angles. Near the critical angle, $\sin\alpha'$ becomes small, reflection from the substrate need not be weak, and the one-surface estimate fails. The volume may still follow $1/\sin\alpha$ while the diffracted power does not.

## Orientation and acceptance of the exit beam

The direction of the scattering vector determines which crystal planes contribute. With the first coordinate along the surface and the second along the outward normal,

$$
\mathbf q=k(\cos\beta-\cos\alpha,\ \sin\beta+\sin\alpha).
$$

Since $(\alpha+\beta)/2=\theta$ and $(\beta-\alpha)/2=\theta-\alpha$, the sum formulas give

$$
\mathbf q=2k\sin\theta
\left(-\sin(\theta-\alpha),\ \cos(\theta-\alpha)\right).
$$

The vector is tilted from the normal by $\theta-\alpha=19^\circ$. In symmetric diffraction it is parallel to the normal. The two measurements therefore select planes with differently directed normals, in general in different grains.

Suppose the relevant plane normals have a Gaussian distribution around the film normal, with a full width at half maximum of $30^\circ$. Their density at the required tilt, relative to its maximum, is

$$
\exp\!\left[-4\ln2\left(\frac{19}{30}\right)^2\right]=0.329 .
$$

The volume gain multiplied by this factor is $19.6\times0.329=6.4$. Even this broad texture removes about two thirds of the expected signal gain. For an epitaxial film whose orientation spread is much smaller than $19^\circ$, the symmetric reflection is essentially lost in this grazing setting. The illuminated volume has still grown twentyfold, but the planes parallel to the surface, which gave the symmetric reflection, no longer meet the diffraction condition.

The detector must also accept a wider exit beam. The footprint $h/\sin\alpha$, seen perpendicular to the exit direction, has width

$$
b=\frac{h\sin\beta}{\sin\alpha}.
$$

This is 3.6 mm in the example, compared with 0.10 mm in the symmetric setting. Suppose the diffracted rays leave as a parallel bundle, meaning that the angular width of the peak times the distance to the slit is small compared with the slit width. If the slit accepts only a width $a$, with $h\le a\le b$, the detected gain for uniform illumination, before absorption and refraction, is

$$
G\frac{a}{b}
=\frac{\sin\theta}{\sin\alpha}\,
\frac{a\sin\alpha}{h\sin\beta}
=\frac{a\sin\theta}{h\sin\beta}.
$$

For $a=h$ this is $\sin\theta/\sin\beta$, which is below one here because $\theta<\beta<90^\circ$. For a sharp peak, a narrow receiving slit can thus remove the whole benefit. The 10 nm film is not in this limit. A peak $0.85^\circ$ wide spreads over about 3 mm at a distance of 200 mm, so points far from the centre of the footprint still send rays through the slit. For a Gaussian peak of this width and a 0.10 mm slit, summing rays in the scattering plane gives a gain of about 9, 15 and 17 at slit distances of 100, 200 and 300 mm, in place of 0.54. Optics that select the exit direction over a wide area avoid the loss in either case.

## Accuracy of the incidence angle

The large gain comes with a strong dependence on angle. Differentiation of $\ln G=\ln\sin\theta-\ln\sin\alpha$, at fixed $\theta$, gives

$$
\frac{dG}{G}=-\cot\alpha\,d\alpha\approx-\frac{d\alpha}{\alpha}.
$$

An offset of $0.1^\circ$ near $1^\circ$ therefore changes the illuminated volume at the 10% level. The full formula gives a volume gain of 21.8 at $0.9^\circ$ and 17.8 at $1.1^\circ$. The diffracted power of the example film reacts slightly more strongly, rising by about 14% and falling by about 10% respectively. Most of the excess comes from the refraction factor, which also depends on $\alpha$: the one-surface estimate gives $+12.9\%$ and $-10.1\%$, and including the reflection from the substrate gives $+13.7\%$ and $-10.5\%$. These last figures move by up to one percentage point when the thickness changes by 1 nm.

A symmetric spread of angles has a much smaller effect, because its first-order contributions cancel. For a uniform full spread $\Delta$, the mean squared deviation is $\Delta^2/12$. Expanding $1/\alpha$ to second order gives a relative increase of $\Delta^2/(12\alpha^2)$ in the mean volume. With $\Delta=0.10^\circ$ and $\alpha=1^\circ$, this is 0.08%. Alignment of the film surface is thus more important here than this amount of beam divergence.

## What the estimate means for a real film

The example describes a polycrystalline HfO$_2$ layer 10 nm thick, measured at 0.154 nm, the wavelength of copper K$\alpha$ radiation. The density and attenuation used here are rough values for the compound; a porous or impure deposited layer can differ. For the chosen values, absorption and refraction change the twentyfold estimate by only several per cent. Preferred orientation is the more serious departure: the assumed $30^\circ$ texture lowers the signal gain to about six. Spill-off can cause a similar loss, as the 0.50 mm beam shows. The twentyfold increase is therefore a sound estimate of illuminated volume when the footprint fits, and of diffracted power when, in addition, absorption along the slanted paths is weak, the grains are nearly random, the incidence angle is well above critical, and the detector accepts the widened beam.

Numbers in the example were calculated in double precision.
